# Wannier centres and spreads from PAW and ultrasoft augmented overlaps, part 3

Do the centre and spread computed from augmented overlaps belong to the all-electron Wannier function $W_n$ or to the smooth $\tilde W_n$? The questioner has asked for a case in which the all-electron function is known independently. The example uses Å and eV.

For $J$ bands on $N$ mesh points, $\langle\cdots\rangle_{\mathbf k}$ is the mesh average, $U(\mathbf k)$ the gauge, $\psi=e^{i\mathbf k\cdot\mathbf r}u$, and $\mathbf A=i\langle u|\nabla_{\mathbf k}u\rangle$ the connection, with $\langle\mathbf r\rangle_n=\langle\mathbf A\rangle_{\mathbf k}$. Neighbours $\mathbf b$ have weights $w_b$, equal to $1/(2b^2)$ for the pair $\pm b$ in one dimension.

$$\bar{\mathbf r}_n=-\Big\langle\sum_{\mathbf b}w_b\,\mathbf b\,\operatorname{Im}\ln M_{nn}\Big\rangle_{\mathbf k},\tag{4}$$

$$\overline{r^2}_n=\Big\langle\sum_{\mathbf b}w_b\big[1-|M_{nn}|^2+(\operatorname{Im}\ln M_{nn})^2\big]\Big\rangle_{\mathbf k},\qquad\Omega_n=\overline{r^2}_n-\bar r_n^{\,2}.\tag{5}$$

Property (iii) is $M(\mathbf k,-\mathbf b)=M(\mathbf k-\mathbf b,\mathbf b)^*$ for diagonal elements. The total $\Omega=\Omega_{\rm I}+\Omega_{\rm OD}+\Omega_{\rm D}$ has a gauge-invariant part $\Omega_{\rm I}$, and

$$\Omega_{\rm OD}=\Big\langle\sum_{\mathbf b}w_b\sum_{m\ne n}|M_{mn}|^2\Big\rangle_{\mathbf k},$$

$$\Omega_{\rm D}=\Big\langle\sum_{\mathbf b}w_b\sum_n(\operatorname{Im}\ln M_{nn}+\mathbf b\cdot\bar{\mathbf r}_n)^2\Big\rangle_{\mathbf k}.$$

Partial waves $\phi_i,\tilde\phi_i$ differ by $\Delta_i$ inside spheres of radius $r_c$ at $\mathbf t=\mathbf R+\boldsymbol\tau_a$; projectors $p_i$ are dual to $\tilde\phi_i$. $\mathcal T$ adds $\sum_i\Delta_i\langle p_i|\tilde\psi\rangle$ in each sphere, and $W_n=\mathcal T\tilde W_n$. $Q_{ij}=\phi_i^*\phi_j-\tilde\phi_i^*\tilde\phi_j$ has integral $q_{ij}$, dipole $\mathbf d_{ij}$, $s^2$ moment $Q^{(2)}_{ij}$ and transform $Q_{ij}(\mathbf b)$. $S$ is the overlap operator with augmentation charges $q_{ij}$.

$M^{\rm aug}$ is the bare overlap $\tilde M$ plus the $Q_{ij}(\mathbf b)$ sphere terms; $X$ is the overlap of the $\mathcal T\tilde\psi$ minus $M^{\rm aug}$. $M^{\rm aug}$ and the all-electron $M^{\rm AE}$ are both the unit matrix at $\mathbf b=0$.

$$\langle\tilde M_{nn}\rangle_{\mathbf k}=\int|\tilde W_n|^2e^{-i\mathbf b\cdot\mathbf r}d^3r.\tag{9}$$

With $C^a_{i\mathbf R}=\langle p^a_{i,\mathbf R}|\tilde W_n\rangle$ and $\sum$ over $\mathbf R,a,i,j$, for complete partial waves,

$$1=\int|\tilde W_n|^2+\sum C_i^*C_j\,q_{ij},$$

$$\langle\mathbf r\rangle_n=\int\mathbf r|\tilde W_n|^2+\sum C_i^*C_j\,(\mathbf t\,q_{ij}+\mathbf d_{ij}),\tag{12}$$

$$\langle r^2\rangle_n=\int r^2|\tilde W_n|^2+\sum C_i^*C_j\,\big(t^2q_{ij}+2\mathbf t\cdot\mathbf d_{ij}+Q^{(2)}_{ij}\big).$$

Bare overlaps, with $\mathcal N_{\mathbf k}=\int_{\rm cell}|\tilde\psi_{n\mathbf k}|^2$, give

$$\tilde\Omega_n=D_n\sum_{\mathbf b}w_b+O(1),\qquad D_n=\langle1-\mathcal N_{\mathbf k}^2\rangle_{\mathbf k},\tag{14}$$

A softened $Q^{\rm ps}_{ij}$ with the same multipoles keeps the centres as $b\to0$ but shifts the spreads:

$$\Omega^{\rm ps}_n-\Omega_n=\sum C_i^*C_j\big(Q^{(2),\rm ps}_{ij}-Q^{(2)}_{ij}\big)+O(b^2).\tag{15}$$

**A.** Take a one-dimensional polar crystal with round model parameters. The period is $a=4$ Å. Each cell has two Gaussian wells $-V_0e^{-s^2/\sigma^2}$ with $\sigma=0.3$ Å: $V_0=500$ eV at $\tau_1=1.0$ Å and $V_0=450$ eV at $\tau_2=2.8$ Å. The kinetic energy is $-(\hbar^2/2m)\,d^2/dx^2$ with $\hbar^2/2m=3.80998$ eV Å$^2$. The all-electron Bloch states come from diagonalising this Hamiltonian in 81 plane waves at each $k$, and all integrals are sums on a grid of spacing 0.025 Å. Four bands lie deep, at mean energies of $-370.5$, $-328.0$, $-148.9$ and $-121.6$ eV; they play the part of the core. Band 5 runs from $-16.69$ to $-15.68$ eV and band 6 from $-5.90$ to $-2.45$ eV. Band 7 starts at $15.49$ eV, so bands 5 and 6 form an isolated group with $J=2$, separated from above by $15.49+2.45=17.94$ eV.

The spheres are intervals $|s|<r_c=0.8$ Å, which do not overlap because the shorter bond is 1.8 Å. Parity replaces angular momentum. The partial waves $\phi_i$ are the even and odd solutions of the single-well equation, integrated outward with an eighth-order Runge-Kutta method, at one energy ($-9$ eV), two ($-13,-5$ eV) or three ($-15,-9,-3$ eV) per parity. Each $\tilde\phi_i$ is a polynomial of fourth degree in $s^2$, times $s$ for odd parity, equal to $\phi_i$ at five consecutive grid points from $r_c$ outward. The $\tilde\phi_i$ are orthonormalised with the weight $w(s)=1-s^2/r_c^2$, the same linear map is applied to the $\phi_i$, and the projectors are $p_i=w\tilde\phi_i$. Duality is then the orthonormality condition itself.

The smooth states are not obtained from a PAW Hamiltonian. In each interval $\psi_{mk}$ is fitted by least squares to the $\phi_i$, and the fitted coefficients times $\Delta_i$ are subtracted. The resulting pair of functions has an $S$-overlap matrix $O(k)$ close to unity and is multiplied by $O^{-1/2}$, which makes it $S$-orthonormal. From then on $M^{\rm aug}$ uses only $\tilde\psi$, the projections $\langle p_i|\tilde\psi\rangle$ and $Q_{ij}(b)$. The example therefore isolates the overlap formula and says nothing about errors of a PAW Hamiltonian.

On a mesh of $N=16$ points, $b=2\pi/(Na)=0.09817$ Å$^{-1}$, the largest values over $k$ and band pairs are:

| energies per parity | $\max\lvert X\rvert$ | $\max\lvert M^{\rm aug}-M^{\rm AE}\rvert/b$ (Å) |
|---|---|---|
| 1 | $3.8\times10^{-2}$ | $4.1\times10^{-3}$ |
| 2 | $4.6\times10^{-4}$ | $3.4\times10^{-5}$ |
| 3 | $1.2\times10^{-6}$ | $4.0\times10^{-7}$ |

In this model each added energy lowers the last column by about two orders of magnitude. The one-energy entry is good to one digit only: with the grid spacing halved and 121 plane waves it is $3.9\times10^{-3}$ Å. The table also shows something that the size of $X$ alone would not suggest. With one energy, $|M^{\rm aug}-M^{\rm AE}|$ is at most $4.06\times10^{-3}\times0.09817=4.0\times10^{-4}$, about a hundredth of $\max|X|$. Since $M^{\rm aug}-M^{\rm AE}$ equals the overlap error of the reconstructed states $\mathcal T\tilde\psi$ minus $X$, those two nearly cancel. At $b=0$ the cancellation is exact, as shown above, because both matrices are the unit matrix there. The small ratio is therefore a consequence of small $b$ and does not make one energy sufficient, since the spread divides by $b^2$. In the localised gauge built below, one energy per parity leaves the two spreads off by about $-0.004$ and $+0.015$ Å$^2$ and the centres by up to about $0.001$ Å, nearly the same at $N=16$, 32 and 64.

**Q.** How is the gauge fixed, and does it borrow anything from the all-electron side?

**A.** It is built from $M^{\rm aug}$ alone, by parallel transport. Label the points $k_j=jb$, $j=0,\dots,N-1$, and let $M_j=M^{\rm aug}(k_j,b)$ in the arbitrary gauge of the diagonalisation, with the state at $k_N$ identified with that at $k_0$. Start from $U_0=1$. Given $U_j$, take the singular value decomposition $U_j^\dagger M_j=V\Sigma Z^\dagger$ and set $U_{j+1}=ZV^\dagger$. Then $U_j^\dagger M_jU_{j+1}=V\Sigma V^\dagger\equiv P_j$ is Hermitian and positive. After $N$ steps $U_N$ is a unitary matrix, in general not equal to $U_0$. Diagonalise it, $U_N=Ye^{i\theta}Y^\dagger$ with $\theta={\rm diag}(\theta_1,\theta_2)$ in $[0,2\pi)$, and spread the mismatch evenly,

$$U'_j=U_jYe^{-i\theta j/N}.$$

This gauge is periodic, since $U'_N=Ye^{i\theta}Y^\dagger Ye^{-i\theta}=Y=U'_0$. The overlaps become $e^{i\theta j/N}\,Y^\dagger P_jY\,e^{-i\theta(j+1)/N}$. The diagonal elements of $Y^\dagger P_jY$ are positive, so the phase of $M_{nn}$ is $-\theta_n/N$ at every $k$.

In one dimension property (iii) gives $\operatorname{Im}\ln M(k,-b)=-\operatorname{Im}\ln M(k-b,b)$. After the average over $k$ the two members of the pair contribute equally, and (4), (5) reduce to

$$\bar x_n=-\frac1b\langle\operatorname{Im}\ln M_{nn}(k,b)\rangle_k,\qquad\overline{x^2}_n=\frac1{b^2}\langle1-|M_{nn}|^2+(\operatorname{Im}\ln M_{nn})^2\rangle_k .$$

Hence $\bar x_n=\theta_n/(Nb)=\theta_na/2\pi$ and $\Omega_{\rm D}=0$. For complete partial waves $MM^\dagger$ is unity minus the matrix of the projector onto the complement of the group at $k+b$, taken between states $u_k$ whose component in that complement is $O(b)$. The singular values are therefore $1-O(b^2)$, the off-diagonal elements of $Y^\dagger P_jY$ are $O(b^2)$, and $\Omega_{\rm OD}\sim b^4/b^2=O(b^2)$. With $N=32$, $b=0.04909$ Å$^{-1}$, and three energies per parity, $\Omega=0.78569$ Å$^2$ and $\Omega_{\rm I}=0.78553$ Å$^2$. No gauge can go below $\Omega_{\rm I}$, so this one is within $0.00016$ Å$^2$ of the minimum. The all-electron overlaps give the same $\Omega_{\rm I}=0.78553$ Å$^2$.

**Q.** Now the numbers that decide it.

**A.** With that gauge, $W_n$ is assembled on the 32-cell supercell from the plane-wave states $\psi_{mk}$, and $\tilde W_n$ from the $\tilde\psi_{mk}$. Their moments are direct sums of $x^m|W|^2$ over the grid. The two kinds of function are very different. The fraction of the norm carried by plane waves of kinetic energy above 300 eV, from a discrete Fourier transform, is $8.1\times10^{-2}$ and $5.2\times10^{-2}$ for $W_1,W_2$, and $8.3\times10^{-7}$ and $2.3\times10^{-7}$ for $\tilde W_1,\tilde W_2$. The distance $\lVert\tilde W_n-W_n\rVert$ is 1.15 and 1.03, to be measured against the unit norm of $W_n$, while $\lVert\mathcal T\tilde W_n-W_n\rVert$ is $1.3\times10^{-6}$ and $8.8\times10^{-7}$. The largest plain overlap between distinct smooth functions in the same or neighbouring cells is 0.102.

Follow (12) for $W_1$. The smooth and sphere parts of the norm add to $2.04937-1.04937=1.00000$. The first moments add to $2.01795-1.04492=0.97303$ Å, and the direct all-electron value is $0.97303$ Å. The second moments add to $2.37859-1.10027=1.27832$ Å$^2$, and the direct value is $1.27833$ Å$^2$; the last digit is rounding. The all-electron spread is $1.27833-0.97303^2=1.27833-0.94679=0.33154$ Å$^2$. For the smooth function, dividing by its norm to give it the fairest chance, the centre is $2.01795/2.04937=0.98467$ Å and the spread is $2.37859/2.04937-0.98467^2=1.16064-0.96957=0.19107$ Å$^2$.

For $W_2$ the sums are $1.85434-0.85434=1.00000$, then $5.25739-2.39654=2.86085$ Å and $15.43218-6.79283=8.63935$ Å$^2$, against direct values of $2.86086$ Å and $8.63936$ Å$^2$. All results together:

| | $\bar x_1$ (Å) | $\bar x_2$ (Å) | $\Omega_1$ (Å$^2$) | $\Omega_2$ (Å$^2$) |
|---|---|---|---|---|
| (4), (5) with $M^{\rm aug}$ | 0.97302 | 2.86089 | 0.33129 | 0.45439 |
| (4), (5) with $M^{\rm AE}$ | 0.97302 | 2.86089 | 0.33129 | 0.45439 |
| real space, $W_n$ | 0.97303 | 2.86086 | 0.33154 | 0.45486 |
| real space, $\tilde W_n$ normalised | 0.98467 | 2.83518 | 0.19107 | 0.28393 |

In atomic units the first row reads 1.8387 and 5.4063 bohr, 1.1831 and 1.6227 bohr$^2$. Five decimals are kept only so that the differences between rows can be read.

The augmented centres differ from those of $W_n$ by $1\times10^{-5}$ and $3\times10^{-5}$ Å. The centres of $\tilde W_n$ differ from those of $W_n$ by $+0.0116$ and $-0.0257$ Å. The augmented spreads lie below those of $W_n$ by 0.00025 and 0.00047 Å$^2$, which is 0.08 % and 0.10 % of the all-electron spreads. The smooth spreads lie below by 0.140 and 0.171 Å$^2$, which is 42 % and 38 % of them. The first two rows agree to all digits shown, so the residue between rows one and three comes from the finite differences and not from the augmentation.

The direction of the smooth shift follows from (12). The sphere term of $W_1$ has weight $-1.04937$ and mean position $1.04492/1.04937=0.9958$ Å, close to the nucleus at 1.0 Å. Removing it adds that much positive weight there, so the smooth centre is the weighted mean $(0.97303+1.04492)/2.04937=0.98467$ Å, about 43 % of the way from the all-electron centre to the nucleus. For $W_2$ the sphere term sits at $2.39654/0.85434=2.8051$ Å and pulls the centre back toward 2.8 Å. Two features are particular to this model. The smooth norms exceed 1, so the relevant combination of $q_{ij}$ is negative for this polynomial construction. And both all-electron centres are displaced away from the 1.8 Å bond and toward the 2.2 Å gap; I offer no explanation of that sign, and the argument does not need one.

**Q.** In that gauge the phase of $M_{nn}$ is constant, so the term $(\operatorname{Im}\ln M)^2$ simply cancels $\bar x^2$. The claimed $O(b^2)$ behaviour of the full formulas has not been exercised.

**A.** Use a gauge in which the phase varies. Multiply $U'(k)$ on the right by $\exp\{i[0.4\sin(ka)\,\sigma_x+0.3\cos(ka)\,\sigma_z]\}$, with Pauli matrices in the band index. This is smooth and periodic, mixes the two functions and makes the connection depend on $k$. Formulas (4) and (5) are evaluated with $M^{\rm AE}$, so that only the finite-difference error remains, and compared with the real-space moments of the Wannier functions in the same twisted gauge. The larger error of the two functions is $1.266\times10^{-2}$ Å in the centre and $5.611\times10^{-2}$ Å$^2$ in the spread at $N=16$, and $3.057\times10^{-3}$ Å and $1.398\times10^{-2}$ Å$^2$ at $N=32$. Halving $b$ divides them by $1.266/0.3057=4.14$ and $5.611/1.398=4.01$, where a pure $b^2$ law gives 4. These two ratios do not compare exactly the same gauge. The diagonalisation of $U_N$ leaves the phase of each localised function free, and because the twist mixes the two functions, the result depends on their relative phase, which may differ between the meshes. If each localised function is first made positive at the centre of its own well, the ratios for centre and spread are 3.966 and 3.955 from $N=16$ to $N=32$, and 3.992 and 3.989 from $N=32$ to $N=64$. The departure from 4 itself falls about fourfold, as it should when the next correction is of relative order $b^2$. The errors are far larger than in the localised gauge at the same $N$, so the mesh needed for a given accuracy depends on the gauge.

**Q.** And the two ways of failing that you derived, the missing and the softened augmentation?

**A.** With the bare overlaps in the localised gauge, formula (5) gives $-331.33$ and $-252.26$ Å$^2$ at $N=16$, and $-1327.77$ and $-1012.01$ Å$^2$ at $N=32$. The divergent term $D_n/b^2$ of (14), computed from the plain norms $\mathcal N_k$, is $-332.14$ and $-253.25$ Å$^2$, then $-1328.58$ and $-1013.01$ Å$^2$. The remainders are 0.81 and 0.99 Å$^2$ on the coarse mesh and 0.81 and 1.00 Å$^2$ on the fine one: the $O(1)$ term stays put while the leading term grows fourfold. The size of $D_n$ can be traced to the norms above. By (9) at $b=0$, $\langle\mathcal N_k\rangle_k$ is the norm of $\tilde W_n$, and a mean square is never below the squared mean, so $D_1\le1-2.04937^2=-3.200$ and $D_2\le1-1.85434^2=-2.439$. With $b=2\pi/128$ Å$^{-1}$, so that $b^2=2.40957\times10^{-3}$ Å$^{-2}$, the values are $D_1=-1328.58\,b^2=-3.201$ and $D_2=-1013.01\,b^2=-2.441$, just below the bounds, which shows that $\mathcal N_k$ varies little with $k$ in this gauge.

For the softened case the conserved multipoles in one dimension are the monopole and the dipole. Take the even shape $g(s)\propto(1-s^2/r_c^2)^2$ with unit integral and second moment $\mu_2$, and set

$$Q^{\rm ps}_{ij}(s)=q_{ij}\,g(s)+d_{ij}\,s\,g(s)/\mu_2 .$$

By parity the first term has no dipole and the second has neither monopole nor second moment, while $\int s\cdot sg/\mu_2\,ds=1$. So $q_{ij}$ and $d_{ij}$ are conserved and $Q^{(2),\rm ps}_{ij}=\mu_2q_{ij}$. With $u=s/r_c$, $\int_0^1u^2(1-u^2)^2du=\frac13-\frac25+\frac17=\frac8{105}$ and $\int_0^1(1-u^2)^2du=1-\frac23+\frac15=\frac8{15}$, so $\mu_2=r_c^2/7=0.64/7=0.09143$ Å$^2$. Equation (15), evaluated from the projections of $\tilde W_n$, predicts shifts of $-0.06272$ and $-0.04609$ Å$^2$. For $W_1$ the part $\mu_2\sum C^*Cq$ is $0.09143\times(-1.04937)=-0.09594$ Å$^2$, so the true second moment that it replaces is $\sum C^*CQ^{(2)}=-0.09594+0.06272=-0.03322$ Å$^2$. Running (4) and (5) at $N=32$ with $Q^{\rm ps}$, in the unchanged gauge, moves the spreads by $-0.06270$ and $-0.04606$ Å$^2$ and the centres by only $1.7\times10^{-6}$ and $-2.9\times10^{-6}$ Å. The spreads fall by 19 % and 10 % of their augmented values. Those percentages belong to the large $q$ of this model and to this particular shape $g$, and even their sign is not general. For $W_1$ the shift is $0.03322-1.04937\,\mu_2$ in Å$^2$. The same shape squeezed to a radius $r_g$ has $\mu_2=r_g^2/7$, so the shift vanishes near $r_g=0.47$ Å and is positive for smaller $r_g$, approaching $+10$ % as $r_g\to0$. A softening confined to a smaller radius $r_{\rm in}$ changes $Q^{(2)}_{ij}$ by at most $r_{\rm in}^2\int|Q^{\rm ps}_{ij}-Q_{ij}|$, and one that conserves the $s^2$-weighted $l=0$ moment as well removes the shift in the limit $b\to0$.

**Q.** One practical doubt is left. When I plot the function that comes out of the smooth states and mark the printed centre on it, the two may not match. Which should I trust?

**A.** The two describe different functions. The plot shows $\tilde W_n$, which coincides with $W_n$ outside the spheres and is a construction inside them. The printed centre belongs to $W_n=\mathcal T\tilde W_n$, and a plot that matches it needs the term $\sum C^a_{i\mathbf R}\Delta^a_{i,\mathbf R}$ added in every sphere that $\tilde W_n$ reaches. The distinction also reaches a gauge-invariant quantity, the sum of the centres. Under a gauge change the trace of the connection gains $i\operatorname{Tr}U^\dagger\nabla U=i\nabla\ln\det U$. Since $\det U$ is a periodic phase, its logarithm changes by a multiple of $2\pi i$ across the zone, and the zone average of this term is a lattice vector. The sum of centres is thus fixed by the valence states modulo $\mathbf R$, and it is the quantity that sets the valence electronic part of the polarisation. In the model it is $0.97302+2.86089=3.8339$ Å from the augmented overlaps and $0.97303+2.86086=3.8339$ Å from the all-electron functions, while in the localised gauge the normalised smooth functions give $0.98467+2.83518=3.8199$ Å, short by 0.014 Å. The smooth sum is not gauge invariant, because the $\tilde\psi_{n\mathbf k}$ are not orthonormal in the plain overlap, so the size and sign of this discrepancy belong to that gauge.
